\section*{Tilted-field coincidence of Zeeman and cyclotron splitting in a ZnO electron sheet}

\section*{The question}

Electrons at a MgZnO/ZnO interface form a two-dimensional gas. Treat them first as independent particles in an ideally thin sheet, with isotropic effective mass $m=0.3\,m_e$, isotropic $g$-factor $g=2$, and no spin-orbit coupling or disorder. A uniform magnetic field of strength $B$ makes an angle $\theta$ with the sheet normal, $0\le\theta<90^\circ$.

Let $z$ be the normal and let the field lie in the $xz$ plane,
\[
\mathbf B=(B_p,0,B_n),\qquad B_p=B\sin\theta,\qquad B_n=B\cos\theta .
\]
The electron charge is $-e$ with $e>0$. Parts (a) to (c) concern the ideal sheet, part (d) puts in numbers, and parts (e) to (g) examine what the ideal sheet leaves out.

\section*{(a) Orbital levels}

\textbf{Question.} Show that the orbital levels depend on the normal field component alone, and find their spacing and the number of states per unit area in each level.

\textbf{Answer.} Choose the vector potential
\[
\mathbf A=(0,\;xB_n-zB_p,\;0).
\]
Its curl has the components $-\partial_zA_y=B_p$ along $x$ and $\partial_xA_y=B_n$ along $z$, as required. For charge $-e$ the kinetic momentum is $\mathbf p+e\mathbf A$. In a sheet at $z=0$ the term with $B_p$ vanishes, so
\[
H=\frac{p_x^2}{2m}+\frac{(p_y+eB_nx)^2}{2m}.
\]
Since $y$ does not appear, $p_y$ is conserved and may be replaced by $\hbar k$. Taking $eB_n$ out of the bracket gives
\[
H=\frac{p_x^2}{2m}+\frac12m\omega^2(x-x_k)^2,\qquad
\omega=\frac{eB_n}{m},\qquad x_k=-\frac{\hbar k}{eB_n}.
\]
This is a displaced harmonic oscillator with energies $\hbar\omega(n+\tfrac12)$, $n=0,1,2,\dots$, and spacing
\begin{equation}
\hbar\omega=\frac{\hbar eB\cos\theta}{m}.
\label{cyc}
\end{equation}

The energy does not depend on $k$, so each level is degenerate. In a sample of sides $L_x,L_y$ the allowed $k$ are $2\pi/L_y$ apart, and the centre $x_k$ must lie within $L_x$, which allows a range $eB_nL_x/\hbar$ of $k$. The number of states is therefore
\[
\frac{eB_nL_x}{\hbar}\,\frac{L_y}{2\pi}=\frac{eB_n}{h}\,L_xL_y ,
\]
or $eB_n/h$ per unit area for each spin.

\section*{(b) The first coincidence}

\textbf{Question.} Find the smallest tilt at which the Zeeman splitting equals the cyclotron splitting. Explain why it does not depend on $B$.

\textbf{Answer.} The spin energy is $H_Z=\tfrac12g\mu_B\,\mathbf B\cdot\boldsymbol\sigma$. The matrix $\mathbf B\cdot\boldsymbol\sigma$ has zero trace and its square is $B^2$ times the unit matrix, so its eigenvalues are $\pm B$. The splitting is
\[
Z=g\mu_BB
\]
for every field direction. The spin responds to the total field and the orbit to its normal part; tilting changes their ratio. With $\mu_B=e\hbar/(2m_e)$,
\begin{equation}
r\equiv\frac{Z}{\hbar\omega}
=g\,\frac{e\hbar B}{2m_e}\,\frac{m}{\hbar eB\cos\theta}
=\frac{g\,m/m_e}{2\cos\theta}.
\label{ratio}
\end{equation}
Both splittings are proportional to $B$, which cancels. At $\theta=0$ the ratio is $2\times0.3/2=0.3$: the Zeeman splitting starts out smaller. Because $dr/d\theta=r\tan\theta>0$ for $\theta>0$, the ratio rises steadily and passes through $r=1$ once. There
\begin{equation}
\cos\theta_0=\frac{g}{2}\frac{m}{m_e}=0.3,\qquad \theta_0=72.5^\circ .
\label{angle}
\end{equation}

The same angle follows without \eqref{angle} from a numerical diagonalization of the oscillator on a grid, combined with the eigenvalues of the spin matrix. The tilt at which the gap between the second and third levels closes is $72.542^\circ$ at total fields of 2~T, 6.893~T and 12~T.

A solution of \eqref{angle} requires $g\,m/m_e\le2$. For a larger product, $r$ already exceeds one in a perpendicular field, and tilting can lead only to coincidences of higher order.

\section*{(c) The ladder of levels}

\textbf{Question.} Describe the spectrum at $r=\tfrac12$, $1$ and $2$. At which filling factors $\nu=Nh/(eB_n)$, with $N$ the electron density, does the gap close?

\textbf{Answer.} Write $+$ and $-$ for the upper and lower spin states. Then
\[
\frac{E_{n,\pm}}{\hbar\omega}=n+\frac12\pm\frac r2 .
\]
Levels of equal spin stay a whole number of spacings apart. Levels of opposite spin meet when
\[
n+\frac r2=n'-\frac r2\quad\Longrightarrow\quad r=n'-n ,
\]
so crossings occur at integer $r$, and $r=1$ is the first.

For $0<r<1$ the order is $(0,-),(0,+),(1,-),(1,+),\dots$. Each level holds $eB_n/h$ electrons per unit area, so $\nu$ counts filled levels. The gaps at zero temperature are
\[
\Delta_{\rm odd}=r\hbar\omega,\qquad \Delta_{\rm even}=(1-r)\hbar\omega .
\]

At $r=\tfrac12$ both are $\hbar\omega/2$. The levels are equally spaced and none cross. This happens at $\cos\theta=0.3/0.5=0.6$, or $53.1^\circ$.

At $r=1$ the energies are $n$ for the lower spin and $n+1$ for the upper, in units of $\hbar\omega$. The lowest level $(0,-)$ is single; above it lie pairs $(n,+),(n+1,-)$. The gaps at even $\nu$ are zero and those at odd $\nu$ equal $\hbar\omega$.

At $r=2$, where $\cos\theta=0.15$ and $\theta=81.4^\circ$, the energies are $n-\tfrac12$ and $n+\tfrac32$. The two lowest levels are single, followed by pairs $(n,+),(n+2,-)$. Now the gaps at $\nu=3,5,\dots$ are closed. The parity of the closed gaps thus distinguishes the first coincidence from the second.

\section*{(d) Fields and energies}

\textbf{Question.} For $N=2\times10^{11}\ \mathrm{cm^{-2}}$, choose the field so that $\nu=4$ at the first coincidence. Find the field and the level spacing, and determine how fast the gap at $\nu=4$ varies with tilt.

\textbf{Answer.} From the definition of $\nu$,
\[
B_n=\frac{Nh}{4e}=\frac{(2\times10^{15}\,\mathrm{m^{-2}})(4.136\times10^{-15}\,\mathrm{T\,m^2})}{4}=2.068\ \mathrm T .
\]
The total field is $B=2.068/0.3=6.893$~T, and $B_p=6.893\sqrt{1-0.09}=6.575$~T.

At this total field the cyclotron energy would be $\hbar\omega_c\equiv\hbar eB/m=2.660$~meV at zero tilt. At coincidence it is $0.3\times2.660=0.798$~meV, equal to the Zeeman splitting.

Near the coincidence the separation of the two crossing levels is $\Delta=\hbar\omega_c\cos\theta-Z$. With $B$ held fixed,
\begin{equation}
\left|\frac{d\Delta}{d\theta}\right|=\hbar\omega_c\sin\theta_0
=2.660\times0.954\times\frac{\pi}{180}\ \frac{\mathrm{meV}}{\mathrm{degree}}
=44.3\ \frac{\mu\mathrm{eV}}{\mathrm{degree}} .
\label{slope}
\end{equation}
If instead $B_n$ is held fixed, which keeps $\nu$ constant, then $\Delta=\hbar\omega(1-r)$ and the slope at $r=1$ has magnitude $\hbar\omega\tan\theta_0=\hbar\omega_c\sin\theta_0$, the same value.

\section*{(e) Finite thickness}

\textbf{Question.} Let a potential $V(z)$ confine the electrons, with subband energies $E_i$ and states $|i\rangle$. Find the leading effect of $B_p$ on the Landau spacing when $\hbar\omega\ll E_1-E_0$. For a triangular well with the mean field $eN/(2\epsilon_r\epsilon_0)$ and $\epsilon_r=8.5$, the dimensionless quantity
\[
\delta=2m\omega_p^2S,\qquad \omega_p=\frac{eB_p}{m},\qquad
S=\sum_{i>0}\frac{|\langle0|z|i\rangle|^2}{E_i-E_0},
\]
equals $0.0242$ at the field of part (d). Find the corrected angle.

\textbf{Answer.} The term in $z$ must now be kept:
\[
H=\frac{p_x^2+p_z^2}{2m}+V(z)+\frac{(\hbar k+eB_nx-eB_pz)^2}{2m}.
\]
Let $\bar z=\langle0|z|0\rangle$, $\zeta=z-\bar z$ and $u=x+\hbar k/(eB_n)-(B_p/B_n)\bar z$. Then the bracket is $eB_nu-eB_p\zeta$, and the last term becomes
\[
\frac m2(\omega u-\omega_p\zeta)^2
=\frac m2\omega^2u^2+\frac m2\omega_p^2\zeta^2-m\omega\omega_p\,u\zeta .
\]
The middle term gives, to first order, the same shift to every Landau level of the lowest subband and leaves the spacing unchanged. The last term has no first-order effect, since $\langle0|\zeta|0\rangle=0$, but it mixes in higher subbands.

Because $\hbar\omega\ll E_1-E_0$, the motion along $z$ is fast and $u$ may be treated as a parameter while the subbands are eliminated. Second-order perturbation theory gives
\[
-\sum_{i>0}\frac{(m\omega\omega_pu)^2|\langle0|z|i\rangle|^2}{E_i-E_0}
=-m^2\omega^2\omega_p^2S\,u^2 .
\]
Added to $\tfrac12m\omega^2u^2$, this yields
\begin{equation}
\frac m2\omega^2(1-2m\omega_p^2S)\,u^2
\quad\Longrightarrow\quad \omega'=\omega\sqrt{1-\delta}.
\label{thick}
\end{equation}
The Landau spacing falls while the Zeeman splitting is unchanged, so coincidence comes at a smaller tilt:
\[
\cos\theta=\frac{0.3}{\sqrt{1-0.0242}}=0.3037,\qquad \theta=72.3^\circ .
\]

The conditions hold for this model well, which has a hard wall and a constant field. The mean well field is $0.0213$~MV/cm and the subband spacing is 14.56~meV, against a Landau spacing of 0.798~meV. The zero-field Fermi energy, $\pi\hbar^2N/m=1.60$~meV, also lies well below the second subband. A diagonalization of the triangular-well model that retains the in-plane field gives $72.329^\circ$, against $72.320^\circ$ from \eqref{thick}. When the well field is made 1000 times stronger at fixed total magnetic field, the diagonalization returns $72.542^\circ$: the ideal-sheet result is the thin limit.

These numbers belong to the model well, and a real interface is softer. For a self-consistent potential at this density, without depletion charge and with barriers from a hard wall down to 20~meV, the shift of the angle is $0.3^\circ$ to $0.4^\circ$ with local-density exchange and correlation (subband spacing 10 to 11~meV) and $0.8^\circ$ to $1.3^\circ$ with the Hartree term alone (spacing about 3.4~meV). The model value of $0.2^\circ$ is thus at the low end.

At fixed tilt $\delta$ grows as $B^2$. The coincidence angle of a thick layer therefore depends on field, unlike \eqref{angle}.

\section*{(f) Rashba coupling}

\textbf{Question.} Add $H_R=\alpha(k_y\sigma_x-k_x\sigma_y)$, where $\hbar\mathbf k=\mathbf p+e\mathbf A$. Show that the crossing of $(n,+)$ and $(n+1,-)$ is avoided, and find the gap at $\nu=4$ for $\alpha=0.7$~meV~\AA. Use the ideal sheet.

\textbf{Answer.} In the sheet $[k_x,k_y]=-i/l^2$ with $l^2=\hbar/(eB_n)$, because $[p_x,eA_y]=-i\hbar eB_n$. Define $a=(l/\sqrt2)(k_x-ik_y)$. Then
\[
[a,a^\dagger]=\frac{l^2}{2}\,2i[k_x,k_y]=1,
\]
so $a$ lowers the Landau index. Inverting the definition,
\[
k_x=\frac{a+a^\dagger}{\sqrt2\,l},\qquad k_y=-\frac{i(a^\dagger-a)}{\sqrt2\,l}.
\]
Substitute these and collect the terms in $a^\dagger$ and $a$:
\begin{align}
H_R&=\frac{\alpha}{\sqrt2\,l}\left[a^\dagger(-i\sigma_x-\sigma_y)+a(i\sigma_x-\sigma_y)\right]\nonumber\\
&=\frac{\sqrt2\,\alpha}{l}\left(-i\,a^\dagger\sigma_-+i\,a\,\sigma_+\right),
\qquad \sigma_\pm=\frac{\sigma_x\pm i\sigma_y}{2}.
\end{align}

For $g>0$ the upper spin state points along $\mathbf B$. In the basis of $\sigma_z$,
\[
|+\rangle=\begin{pmatrix}\cos(\theta/2)\\ \sin(\theta/2)\end{pmatrix},\qquad
|-\rangle=\begin{pmatrix}-\sin(\theta/2)\\ \cos(\theta/2)\end{pmatrix}.
\]
Since $\sigma_-|+\rangle$ has the components $0$ and $\cos(\theta/2)$, we have $\langle-|\sigma_-|+\rangle=\cos^2(\theta/2)$. The term in $a^\dagger$ is the one that raises $n$ to $n+1$, so the coupling is
\[
M=\langle n+1,-|H_R|n,+\rangle=-i\,\frac{\sqrt2\,\alpha}{l}\sqrt{n+1}\,\cos^2\frac\theta2 .
\]
Two degenerate levels coupled by $M$ move to $\pm|M|$ about their common energy. To first order in $\alpha$ the gap is
\begin{equation}
\Delta_R=2|M|=\frac{2\sqrt2\,\alpha\sqrt{n+1}}{l}\cos^2\frac{\theta_0}{2}.
\end{equation}

At $\nu=4$ the single level, the first pair and one level of the second pair are filled. The relevant pair is $(1,+),(2,-)$, so $n=1$. With $l=17.84$~nm, $\alpha=0.07$~meV~nm and $\cos^2(\theta_0/2)=(1+0.3)/2=0.65$,
\[
\Delta_R=\frac{4\times0.07\times0.65}{17.84}\ \mathrm{meV}=10.2\ \mu\mathrm{eV}.
\]
Diagonalization of the Landau-level matrix with $H_R$ included gives a smallest gap of 10.20~$\mu$eV at $72.544^\circ$. For these parameters the coupling opens a small gap but hardly moves its position.

\section*{(g) Reliability of the angle}

\textbf{Question.} Take a mobility of $3\times10^5\ \mathrm{cm^2/Vs}$ and a temperature of 0.1~K. How sharply is the angle defined? How do uncertainties in $m$ and $g$, and interactions between electrons, affect it?

\textbf{Answer.} The mobility gives the transport time
\[
\tau=\frac{\mu m}{e}=51.2\ \mathrm{ps},\qquad \frac\hbar\tau=12.9\ \mu\mathrm{eV}.
\]
Dividing by \eqref{slope} gives an angular scale of $12.9/44.3=0.29^\circ$. This is too sharp, because $\hbar/\tau$ is the width of a plane-wave state at zero field. Here $\omega\tau=62$, so the Landau levels are well separated and disorder acts within each of them. Take a short-range random potential with $\langle V(\mathbf r)V(\mathbf r')\rangle=W\delta(\mathbf r-\mathbf r')$. The golden rule at zero field gives $\hbar/\tau=Wm/\hbar^2$, while the variance of the energies within one Landau level is $W$ times the density of its states, $W/(2\pi l^2)$ with $l^2=\hbar/(eB_n)$. Eliminating $W$ gives the root-mean-square width
\[
\Gamma=\sqrt{\frac{\hbar\omega}{2\pi}\,\frac{\hbar}{\tau}}\approx40\ \mu\mathrm{eV},
\]
which corresponds to about $0.9^\circ$. This is the root-mean-square width of one level. The range that holds 95\% of its states is about $3.6\,\Gamma\approx145\ \mu$eV, so the two crossing levels overlap over roughly $3^\circ$ on either side of the coincidence. The thermal energy $k_BT=8.6\ \mu$eV corresponds to $0.19^\circ$. The Rashba gap is comparable with the thermal energy and well below $\Gamma$, so it need not be resolved. The mobility gives little weight to small-angle scattering; where such scattering dominates, the levels can be broader still.

For small parameter changes, differentiating $\cos\theta_0=gm/(2m_e)$ gives
\[
d\theta_0=-\frac{1}{\sin\theta_0}\,d\!\left(\frac{gm}{2m_e}\right).
\]
A mass of $0.29\,m_e$ gives $73.1^\circ$, and $0.31\,m_e$ gives $71.9^\circ$. With the mass kept at $0.3\,m_e$, $g=1.95$ gives $73.0^\circ$.

Interactions are a larger matter. The effective Bohr radius is $a=4\pi\epsilon_r\epsilon_0\hbar^2/(me^2)=1.50$~nm, and the radius $1/\sqrt{\pi N}$ of a circle that holds one electron on average, divided by $a$, is
\[
r_s=\frac{1}{a\sqrt{\pi N}}=8.4 .
\]
The Coulomb energy at the magnetic length, $e^2/(4\pi\epsilon_r\epsilon_0l)=9.50$~meV, is 11.9 times the Landau spacing. A first-order exchange correction is therefore not a controlled estimate.

A phenomenological description keeps the independent-level form but replaces the product $gm$ by $s\,gm$, where $s$ is the enhancement of the spin susceptibility. Equation \eqref{ratio} then gives
\begin{equation}
\cos\theta=0.3\,s .
\end{equation}
For $s=1.5$ the angle is $63.3^\circ$, and for $s=2$ it is $53.1^\circ$. At $s=1/0.3=3.33$ the coincidence reaches zero tilt. Beyond that value the next one met on tilting is of higher order; it is $r=2$ as long as $s<6.67$. The value for $s=2$ equals the equal-spacing angle of part (c), because both have $\cos\theta=0.6$. The level patterns differ: in one case the even gaps close, in the other all gaps are equal.

The density, mobility, permittivity, temperature and Rashba parameter used here are rough values for a clean, dilute MgZnO/ZnO interface at low temperature. In such gases the spin susceptibility is strongly enhanced, the more so the lower the density. For a strictly two-dimensional gas at zero field the quantum Monte Carlo energy gives $s\approx2$ at $r_s\approx2.2$, $s=3.33$ at $r_s\approx4.9$ and $s\approx5.4$ at $r_s=8.4$, where the first coincidence could not be reached by tilting. Finite thickness softens the interaction and lowers these values, but $s=2$ should be read as a low illustrative value for this density. The assumption that fails most seriously is thus that of independent electrons. Its failure moves the angle by about $19^\circ$ for $s=2$ and by about $47^\circ$, to $25.8^\circ$, for $s=3$, against a few tenths of a degree up to about one degree for thickness and about half a degree for the changes of $m$ and $g$ considered above. The value $72.5^\circ$ belongs to the band parameters $m=0.3\,m_e$ and $g=2$. A coincidence measured at another angle, once its order is known, determines the enhanced product $gm$ within the independent-level description, not $g$ and $m$ separately. The computed values are collected in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
effective mass: 0.30 m_e
g-factor: 2.00
splitting ratio at zero tilt: 0.300
cosine of coincidence tilt: 0.300
coincidence tilt, formula: 72.542 degrees
coincidence tilt, levels at 2 T: 72.542 degrees
coincidence tilt, levels at example field: 72.542 degrees
coincidence tilt, levels at 12 T: 72.542 degrees
tilt for equal spacing (ratio 1/2): 53.13 degrees
second coincidence (ratio 2): 81.37 degrees
density: 2.0e+11 cm^-2
filling factor chosen: 4
normal field: 2.068 T
total field: 6.893 T
in-plane field: 6.575 T
Landau spacing at coincidence: 0.7980 meV
Zeeman splitting at coincidence: 0.7980 meV
Landau spacing at zero tilt, same total field: 2.6599 meV
relative permittivity: 8.5
mean well field: 0.0213 MV/cm
mean distance from interface: 6.09 nm
subband spacing: 14.56 meV
Fermi energy at zero field: 1.60 meV
thickness: fractional drop of squared frequency: 0.0242
tilt with thickness, diagonalization: 72.329 degrees
tilt with thickness, second order: 72.320 degrees
tilt for 1000 times stronger well field: 72.542 degrees
Rashba parameter: 0.70 meV Angstrom
magnetic length of normal field: 17.84 nm
Rashba gap, diagonalization: 10.20 micro-eV
Rashba gap, first order: 10.20 micro-eV
tilt of smallest Rashba gap: 72.544 degrees
mobility: 3.0e+05 cm2/Vs
transport time: 51.2 ps
broadening hbar/tau: 12.86 micro-eV
temperature: 0.10 K
thermal energy kT: 8.62 micro-eV
gap change per degree of tilt: 44.29 micro-eV
angular window from broadening: 0.29 degrees
angular window from temperature: 0.19 degrees
tilt if mass is 0.29 m_e: 73.14 degrees
tilt if mass is 0.31 m_e: 71.94 degrees
tilt if g is 1.95: 72.99 degrees
effective Bohr radius: 1.50 nm
interaction parameter r_s: 8.41
Coulomb energy at magnetic length: 9.50 meV
Coulomb energy over Landau spacing: 11.9
tilt if g*m is enhanced 1.5 times: 63.26 degrees
tilt if g*m is enhanced 2 times: 53.13 degrees
enhancement that brings coincidence to zero tilt: 3.33
\end{verbatim}
